\section*{Elastic and transport scattering in the screened Rutherford model: limits and scaling}

\subsection*{1. The model and its two cross sections}

An electron of kinetic energy $E=\hbar^2k^2/2m$ moves inside a solid and scatters elastically from an atom of atomic number $Z$. The screened potential energy is
\begin{equation}
V(r)=-\frac{C}{r}\,e^{-r/a},\qquad C=\frac{Ze^2}{4\pi\varepsilon_0},
\end{equation}
with screening length $a$. The premises are nonrelativistic kinematics, the first Born approximation, no spin or exchange, and atoms that scatter independently. With momentum transfer $\hbar q$, the Born amplitude is
\begin{equation}
f=\frac{2mC}{\hbar^2q}\int_0^\infty \sin(qr)\,e^{-r/a}\,dr=\frac{2mC}{\hbar^2}\,\frac{1}{q^2+a^{-2}} .
\end{equation}
For scattering angle $\theta$, $q^2=2k^2(1-\cos\theta)$. Hence
\begin{equation}
\frac{d\sigma}{d\Omega}=\frac{A^2}{(1-\cos\theta+2\eta)^2},\qquad A=\frac{C}{2E},\qquad \eta=\frac{1}{(2ka)^2}.
\end{equation}

The elastic cross section $\sigma_{\rm el}$ counts every deflection equally. The transport cross section $\sigma_{\rm tr}$ weights each deflection by $1-\cos\theta$, the fraction of forward momentum it removes.

\paragraph{Stop and predict.} Which of the two integrals depends more strongly on $\eta$ when $\eta$ is small?

Put $u=1-\cos\theta$, so that $d\Omega\to2\pi\,du$ with $0\le u\le2$:
\begin{equation}
\sigma_{\rm el}=2\pi A^2\int_0^2\frac{du}{(u+2\eta)^2}=\frac{\pi A^2}{\eta(1+\eta)},
\end{equation}
\begin{equation}
\sigma_{\rm tr}=2\pi A^2\int_0^2\frac{u\,du}{(u+2\eta)^2}=2\pi A^2\left[\ln\!\left(1+\frac1\eta\right)-\frac{1}{1+\eta}\right].
\end{equation}
At fixed $A$, the first diverges as $1/\eta$ and the second as $\ln(1/\eta)$. The weight $u$ suppresses the forward peak, which leaves a logarithm.

For $N$ atoms per volume the mean free paths are $\lambda_{\rm el}=1/(N\sigma_{\rm el})$ and $\lambda_{\rm tr}=1/(N\sigma_{\rm tr})$. The second has a direct meaning. If azimuths are uniform and deflections independent, the mean direction cosine after $n$ collisions is $\langle\cos\theta\rangle^n$. The mean forward displacement in an infinite medium without energy loss is then
\begin{equation}
\lambda_{\rm el}\sum_{n=0}^{\infty}\langle\cos\theta\rangle^n=\frac{\lambda_{\rm el}}{1-\langle\cos\theta\rangle}=\lambda_{\rm tr},
\end{equation}
because $\sigma_{\rm tr}/\sigma_{\rm el}=1-\langle\cos\theta\rangle$.

\subsection*{2. Dimensional analysis}

The stationary Schr\"odinger equation contains $E$ (energy), $C$ (energy times length), $\hbar^2/m$ (energy times length squared) and $a$ (length).

\paragraph{Stop and predict.} How many dimensionless groups can a cross section depend on?

Four quantities built from two independent dimensions give two groups. Choose the energy scale
\begin{equation}
E_s=\frac{\hbar^2}{8ma^2},\qquad \varepsilon=\frac{E}{E_s}=(2ka)^2=\frac1\eta,\qquad \gamma=\frac{C}{aE_s}.
\end{equation}
Thus $\sigma=a^2F(\varepsilon,\gamma)$. The Born amplitude is linear in $C$, so $F$ is $\gamma^2$ times a function of $\varepsilon$ alone. Substituting $A=C/(2\varepsilon E_s)$ gives
\begin{equation}
\sigma_{\rm el}=\frac{\sigma_0}{1+\varepsilon},\qquad
\sigma_{\rm tr}=\frac{2\sigma_0}{\varepsilon^2}\,g(\varepsilon),\qquad
g(\varepsilon)=\ln(1+\varepsilon)-\frac{\varepsilon}{1+\varepsilon},
\end{equation}
\begin{equation}
\sigma_0=\frac{\pi}{4}a^2\gamma^2=\frac{16\pi Z^2a^4}{a_0^2},
\end{equation}
where $a_0$ is the Bohr radius. At fixed $Z$ and $a$, all energy dependence now sits in $\varepsilon$.

\subsection*{3. Small and large energy}

\paragraph{Stop and predict.} What should happen to the ratio $\sigma_{\rm tr}/\sigma_{\rm el}$ when the wavelength is much longer than $a$?

For $\varepsilon\ll1$, expanding the logarithm and the fraction gives
\begin{equation}
\sigma_{\rm el}=\sigma_0(1-\varepsilon+\dots),\qquad
\sigma_{\rm tr}=\sigma_0\left(1-\tfrac43\varepsilon+\dots\right).
\end{equation}
The ratio is $1-\varepsilon/3+\dots$. Scattering becomes isotropic, and both mean free paths tend to the constant $1/(N\sigma_0)$.

For $\varepsilon\gg1$,
\begin{equation}
\sigma_{\rm el}=\frac{\sigma_0}{\varepsilon}\left(1-\frac1\varepsilon+\dots\right),\qquad
\sigma_{\rm tr}=\frac{2\sigma_0}{\varepsilon^2}\left(\ln\varepsilon-1+\frac2\varepsilon+\dots\right).
\end{equation}
Therefore $\lambda_{\rm el}\propto E$, while
\begin{equation}
\lambda_{\rm tr}\simeq\frac{1}{2N\sigma_0}\,\frac{(E/E_s)^2}{\ln(E/E_s)-1}.
\end{equation}
The short form $\lambda_{\rm tr}\propto E^2/\ln E$ has two gaps: the logarithm needs the scale $E_s$, and the constant $-1$ is smaller than the logarithm by a factor that itself grows logarithmically.

How far must one go before the $-1$ may be dropped? Replacing $\ln\varepsilon-1$ by $\ln\varepsilon$ overestimates $\sigma_{\rm tr}$ by the fraction $1/(\ln\varepsilon-1)$, to leading order. Setting this to $1/10$ gives $\ln\varepsilon=11$. Section 6 turns this into an energy.

\subsection*{4. Where the crossovers lie}

The two elastic asymptotes, $\sigma_0$ and $\sigma_0/\varepsilon$, meet at $\varepsilon=1$.

\paragraph{Stop and predict.} Where do the corresponding transport asymptotes meet?

They do not meet. The high-energy form divided by $\sigma_0$ is $2(\ln\varepsilon-1)/\varepsilon^2$. Its derivative vanishes at $\ln\varepsilon=3/2$, where its maximum value is $e^{-3}$, below 1. A different definition is needed, and the local exponent supplies one. Since $g'(\varepsilon)=\varepsilon/(1+\varepsilon)^2$,
\begin{equation}
p_{\rm el}=\frac{d\ln\lambda_{\rm el}}{d\ln E}=\frac{\varepsilon}{1+\varepsilon},\qquad
p_{\rm tr}=\frac{d\ln\lambda_{\rm tr}}{d\ln E}=2-\frac{\varepsilon^2}{(1+\varepsilon)^2g(\varepsilon)} .
\end{equation}
The elastic exponent runs from 0 to 1 and passes $1/2$ at $\varepsilon=1$. The transport exponent runs from 0 to 2, so its midpoint is $p_{\rm tr}=1$, or
\begin{equation}
h(\varepsilon)=g(\varepsilon)-\frac{\varepsilon^2}{(1+\varepsilon)^2}=0,\qquad
h'(\varepsilon)=\frac{\varepsilon(\varepsilon-1)}{(1+\varepsilon)^3}.
\end{equation}
The function $h$ starts at zero, falls until $\varepsilon=1$ and then rises without bound. It has one positive root, $\varepsilon=2.16$.

A third crossover separates nearly isotropic from forward scattering. The ratio can be written
\begin{equation}
\frac{\sigma_{\rm tr}}{\sigma_{\rm el}}=\frac{2}{\varepsilon^2}\left[(1+\varepsilon)\ln(1+\varepsilon)-\varepsilon\right]
=2\int_0^1\frac{\ln(1+\varepsilon v)}{\varepsilon}\,dv .
\end{equation}
For each $v>0$ the integrand falls as $\varepsilon$ grows, so the ratio decreases steadily from 1 to 0. It equals $1/2$, meaning $\langle\cos\theta\rangle=1/2$, at $\varepsilon=4.12$.

\subsection*{5. Atomic number and screening length}

At fixed $a$ and $E$, both cross sections are proportional to $Z^2$. Now let the screening length shrink with $Z$ according to the model law
\begin{equation}
a=\beta a_0Z^{-1/3},\qquad E_s=\frac{E_h}{8\beta^2}Z^{2/3},
\end{equation}
where $E_h=\hbar^2/(ma_0^2)$ is the Hartree energy and $\beta$ is independent of $Z$.

\paragraph{Stop and predict.} Does the high-energy elastic cross section still grow as $Z^2$?

Its forward peak is limited by screening, and insertion gives
\begin{equation}
\sigma_{\rm el}\simeq2\pi\beta^2a_0^2\,\frac{E_h}{E}\,Z^{4/3},\qquad
\sigma_{\rm tr}\simeq\frac{\pi}{2}a_0^2Z^2\left(\frac{E_h}{E}\right)^2\left[\ln\frac{E}{E_s}-1\right].
\end{equation}
The transport result keeps the prefactor $Z^2$, but $Z$ also enters the logarithm. The local exponent at fixed energy is
\begin{equation}
\frac{d\ln\sigma_{\rm tr}}{d\ln Z}=2-\frac23\,\frac{\varepsilon^2}{(1+\varepsilon)^2g(\varepsilon)}.
\end{equation}
In the opposite regime, $\varepsilon\ll1$, both cross sections tend to $16\pi\beta^4a_0^2Z^{2/3}$.

The screening length itself can be varied at fixed $E$ and $Z$. For $2ka\ll1$, both cross sections grow as $a^4$. For $2ka\gg1$, $\sigma_{\rm el}\simeq4\pi A^2k^2a^2$, whereas $\sigma_{\rm tr}\simeq2\pi A^2[2\ln(2ka)-1]$. As $a\to\infty$ both diverge, the first as a power and the second as a logarithm. An uncertain screening length therefore affects $\lambda_{\rm tr}$ less than $\lambda_{\rm el}$ in this regime.

\subsection*{6. Numbers: a thick graphene stack at 1000 eV}

Take a thick stack of graphene channels with the bulk AB graphite structure. The compiled lattice constants are $a_L=2.461$ \AA\ at 300 K (listed by Wikipedia) and $c_L=6.7076$ \AA\ at 297 K (listed by Lebedeva 2016). Each layer cell holds two atoms and each period $c_L$ holds two layers, so
\begin{equation}
N=\frac{4}{(\sqrt3/2)\,a_L^2c_L}=114\ \mathrm{nm^{-3}} .
\end{equation}
For carbon $Z=6$. The coefficient $\beta=0.9$ is an assumed model parameter, and the lengths below are results of that model. It gives $a=0.262$ \AA\ and $E_s=13.9$ eV.

\paragraph{Stop and predict.} On which side of the three crossovers does an electron of 1000 eV lie?

The crossover energies are 13.9 eV for the elastic exponent, 30.0 eV for the transport exponent and 57.1 eV for the mean cosine. The electron lies above all three, with $\varepsilon=72.1$ and $\eta=0.0139$. With $A=0.0432$ \AA,
\begin{equation}
\sigma_{\rm el}=0.417\ \text{\AA}^2,\qquad
\sigma_{\rm tr}=0.0388\ \text{\AA}^2,
\end{equation}
\begin{equation}
\lambda_{\rm el}=2.11\ \mathrm{nm},\qquad
\lambda_{\rm tr}=22.7\ \mathrm{nm}.
\end{equation}
The mean cosine is 0.907, and $\lambda_{\rm tr}/\lambda_{\rm el}=10.8$.

\paragraph{Stop and predict.} If the energy is multiplied by 4, does $\lambda_{\rm tr}$ grow by more or less than a factor of 16?

\begin{center}
\begin{tabular}{cccc}
$E$ (eV) & $\lambda_{\rm el}$ (nm) & $\lambda_{\rm tr}$ (nm) & $p_{\rm tr}$\\
\hline
250 & 0.549 & 2.35 & 1.55\\
1000 & 2.11 & 22.7 & 1.71\\
4000 & 8.35 & 257 & 1.79
\end{tabular}
\end{center}

The two steps multiply $\lambda_{\rm tr}$ by 9.67 and 11.3. Both factors are below 16 because the term subtracted from 2 in $p_{\rm tr}$ is positive.

The leading forms can now be graded at 1000 eV. Dropping the correction $1/\varepsilon$ makes $\lambda_{\rm el}$ too short by 1.4 per cent. Using $\ln\varepsilon-1$ for $g$ makes $\lambda_{\rm tr}$ too long by 0.84 per cent. Using the bare $\ln\varepsilon$ makes it too short by 23 per cent. The condition $\ln\varepsilon=11$ from Section 3 corresponds to 830 keV, which exceeds the rest energy $mc^2=511$ keV. That point lies outside the nonrelativistic premise, so the $-1$ must be kept if an error of one tenth is the limit.

The exponent in $Z$ at carbon is 1.80 for $\sigma_{\rm tr}$. For bismuth, $Z=83$, the same law for $a$ gives $\varepsilon=12.5$ at this energy. Since $\varepsilon\propto Z^{-2/3}$, every element from hydrogen to bismuth has $\varepsilon>1$ here in the model.

To test the sensitivity to screening, change the assumed $\beta$ from 0.9 to 1.0. Then $\sigma_{\rm el}$ rises by 24 per cent and $\sigma_{\rm tr}$ by 6.2 per cent, as the power and the logarithm of Section 5 require.

\subsection*{7. The second group: strength of the potential}

So far $\gamma$ has entered as a factor. It also sets the low-energy size of the first-order scattered wave at the nucleus. A direct check of the Born premise compares this wave, at any energy, with the incident wave of unit amplitude:
\begin{equation}
|\psi_1(0)|=\frac{mC}{\hbar^2k}\left|\int_0^\infty\frac{e^{2ikr}-1}{r}\,e^{-r/a}\,dr\right|
=\frac{Z}{ka_0}\sqrt{\tfrac14\ln^2(1+\varepsilon)+\arctan^2\!\sqrt\varepsilon}\,.
\end{equation}

\paragraph{Stop and predict.} Does lowering the energy make this number vanish?

It does not. For $\varepsilon\ll1$ it tends to $2Za/a_0=\gamma/4$, a constant set by the potential. For $\varepsilon\gg1$ it falls as $Z\ln\varepsilon/(2ka_0)$. A small $\varepsilon$ therefore does not secure the Born premise, whereas a sufficiently large $k$ at fixed $Z$ and $a$ makes the first-order wave at the nucleus small.

For the carbon model the low-energy limit is 5.94, and the value at 1000 eV is 1.81. Both exceed 1, so the first-order wave is not small at the nucleus. The lengths in Section 6 are thus values of the screened Rutherford formula, and this check provides no bound on their difference from a full solution for the same potential.

\subsection*{8. Rebuild the scaling from memory}

\paragraph{Question.} At fixed $a$ and $Z$, with $\varepsilon\gg1$, how does $\lambda_{\rm tr}/\lambda_{\rm el}$ scale?

Dividing the two high-energy forms gives
\begin{equation}
\frac{\lambda_{\rm tr}}{\lambda_{\rm el}}\simeq\frac{\varepsilon}{2(\ln\varepsilon-1)} .
\end{equation}
The number of elastic mean free paths in one transport length grows almost linearly with energy, slowed by the logarithm. For $\varepsilon\ll1$ the ratio is instead $1+\varepsilon/3+\dots$, and one elastic collision suffices to erase the mean initial direction to leading order.